Parity theorem for linewidth and placement under wavefront aberrations

An inversion of the pupil splits every wavefront aberration into an even and an odd part. For a real thin mask, an inversion-symmetric source and an inversion-symmetric pupil amplitude, the partially coherent image stays the same when the whole even part changes sign. If the mask pattern is also symmetric under inversion, changing the sign of the odd part mirrors the image. Linewidth is then even in the odd aberration, and placement is odd in it.

1. Premises and conventions

Image formation is scalar and monochromatic with vacuum wavelength λ, and the projection lens is shift-invariant over the pattern. Mask coordinates are scaled to the image side. The position r = (x, y) is measured in units of λ/NA and the pupil coordinate f in units of NA/λ, so the pupil edge lies at |f| = 1.

Mask. The mask is thin: an incident plane wave is multiplied by a transmission t(r) that does not depend on the angle of incidence. Its spectrum T is defined by

t(r) = ∫ T(g) exp(2πi g·r) dg.

For a periodic mask, T is a set of discrete orders and the integral is a sum.

Source. The source is a set of mutually incoherent points s with weight S(s) ≥ 0 and ∫ S(s) ds = 1. It is symmetric under inversion: S(−s) = S(s).

Pupil. The pupil function is

P(f) = A(f) exp[iφ(f)], with φ(f) = 2πW(f)/λ.

A is real, vanishes for |f| > 1 and satisfies A(−f) = A(f). W is the real wavefront aberration, expressed as an optical path.

Parity. Every W splits uniquely into

We(f) = [W(f) + W(−f)]/2 and Wo(f) = [W(f) − W(−f)]/2,

so that We(−f) = We(f), Wo(−f) = −Wo(f) and W = We + Wo.

For a Zernike term R(ρ) cos mθ or R(ρ) sin mθ, inversion means θ → θ + π. This multiplies the term by (−1)^m. In Fringe numbering:

- Even: Z4 (defocus), Z5 and Z6 (astigmatism, m = 2), Z9 (spherical, m = 0).
- Odd: Z2 and Z3 (tilt, m = 1), Z7 and Z8 (coma, m = 1), Z10 and Z11 (trefoil, m = 3).

Defocus belongs to We. A displacement z of the image plane in a medium of index n adds the path z √(n² − NA²|f|²), which depends on |f| alone and is therefore even. "No defocus" means z = 0 and no Z4 term.

2. The image as a sum over source points

A source point s illuminates the mask with the plane wave exp(2πi s·r). The field behind the mask is t(r) exp(2πi s·r), and its spectrum at f is T(f − s). The lens multiplies this spectrum by P(f), so the image field is

∫ T(f − s) P(f) exp(2πi f·r) df.

The substitution f = g + s gives exp(2πi s·r) U_s(r), where

U_s(r) = ∫ T(g) P(g + s) exp(2πi g·r) dg.    (1)

The prefactor has modulus one and drops out of the intensity. Adding the intensities of the incoherent source points gives

I(r) = ∫ S(s) |U_s(r)|² ds.    (2)

Where the two parts of the aberration matter, the image is written I(r; We, Wo), and likewise for U_s.

3. Changing the sign of the even part

Step 1: conjugate the field. From (1),

U_s(r)* = ∫ T(g)* P(g + s)* exp(−2πi g·r) dg.

Step 2: replace g by −g. The integration covers the whole plane, so

U_s(r)* = ∫ T(−g)* P(−g + s)* exp(2πi g·r) dg.

Step 3: use the real mask. Conjugating the definition of T shows that T(−g)* is the spectrum of t*. Since t* = t, it follows that T(−g)* = T(g).

Step 4: rewrite the pupil factor. The argument −g + s equals −(g − s). With f = g − s,

P(−f)* = A(−f) exp[−iφ(−f)] = A(f) exp[−iφ(−f)].

The phase −φ(−f) corresponds to the aberration

−W(−f) = −We(−f) − Wo(−f) = −We(f) + Wo(f).

The factor is thus the pupil function at g + (−s), with the even part reversed and the odd part kept. Steps 1 to 4 together give

U_s(r; We, Wo)* = U_{−s}(r; −We, Wo).    (3)

Step 5: sum over the source. A complex number and its conjugate have the same modulus, so

I(r; We, Wo) = ∫ S(s) |U_{−s}(r; −We, Wo)|² ds.

Replacing s by −s and using S(−s) = S(s) turns the right side into the image for −We and Wo:

I(r; We, Wo) = I(r; −We, Wo).    (4)

This is the first half of the theorem. It holds at every point r and for every real mask, whether or not the pattern is symmetric. It also holds for any size of the aberrations and with any odd part present.

Two consequences follow from the same steps.

- The transmission may be negative. Step 3 uses t* = t and does not use t ≥ 0.
- For a complex mask, step 3 leaves the spectrum of t*. The identity then connects the image of t under (We, Wo) with the image of t* under (−We, Wo).

The sign change applies to the whole of We. If Z9 is the sole even term, reversing Z9 reverses We and the image stays the same. With a defocus z present, (4) connects (Z9, z) with (−Z9, −z), and reversing Z9 alone is not covered.

4. Changing the sign of the odd part

Now let the mask also be symmetric under inversion about the feature centre, which is taken as the origin: t(−r) = t(r). This condition applies to the whole pattern, neighbours included. It implies T(−g) = T(g).

Step 1: evaluate (1) at −r.

U_s(−r) = ∫ T(g) P(g + s) exp(−2πi g·r) dg.

Step 2: replace g by −g and use T(−g) = T(g).

U_s(−r) = ∫ T(g) P(−(g − s)) exp(2πi g·r) dg.

Step 3: rewrite the pupil factor. With f = g − s,

P(−f) = A(f) exp[iφ(−f)], and W(−f) = We(f) − Wo(f).

This time the odd part is reversed and the even part is kept:

U_s(−r; We, Wo) = U_{−s}(r; We, −Wo).    (5)

Step 4: take the squared modulus, sum over the source and use S(−s) = S(s).

I(−r; We, Wo) = I(r; We, −Wo).    (6)

Nothing was conjugated here, so (6) does not need a real mask. It needs the symmetric pattern, the symmetric source and the symmetric pupil amplitude. It holds at any fixed We, defocus included.

5. From the image to width and placement

Let a dark line print where the intensity lies below a threshold τ. On the cut y = 0 through the feature centre, let the interval x_L < x < x_R be the connected region with I < τ that contains x = 0. Define

width w = x_R − x_L, placement c = (x_L + x_R)/2.

Even part. By (4) the two images are the same function, so x_L and x_R are the same for We and −We. Hence

w(−We, Wo) = w(We, Wo), c(−We, Wo) = c(We, Wo).    (7)

Odd part. By (6), a point x satisfies I(x; We, −Wo) < τ when −x satisfies I(−x; We, Wo) < τ. The printed interval is therefore mirrored:

x_L(We, −Wo) = −x_R(We, Wo), x_R(We, −Wo) = −x_L(We, Wo).

Subtracting and adding these edges gives

w(We, −Wo) = w(We, Wo), c(We, −Wo) = −c(We, Wo).    (8)

For Wo = 0, the second relation reads c = −c, so c = 0. An even aberration by itself does not displace an inversion-symmetric feature.

6. Sensitivities

Assume that I is smooth in x and in the aberration coefficients, and that ∂I/∂x ≠ 0 at both edges. By the implicit function theorem the edges are then smooth functions of the coefficients.

Even coefficient without defocus. Let We = aE with a fixed even shape E. By (7), w(a) = w(−a). Differentiating at a = 0 gives w′(0) = −w′(0), hence w′(0) = 0. The linear width sensitivity vanishes, and the expansion starts as

w(a) = w(0) + w″(0) a²/2 + terms of order a⁴.

Even coefficient with defocus. With a and z as the even coefficients, (7) reads w(a, z) = w(−a, −z). Terms of odd total order are absent, but the product az is allowed:

w(a, z) = w(0, 0) + (w_aa a² + 2 w_az a z + w_zz z²)/2 + terms of fourth order.

Subscripts denote derivatives at a = z = 0. At fixed z the slope in a, taken at a = 0, is w_az z to lowest order in z. If w_az ≠ 0, defocus therefore turns a quadratic width response into one with a linear part.

The relation also fixes the behaviour of best focus, here defined as a focus where w is stationary in z. If z* is stationary for a, then −z* is stationary for −a. To second order and for w_zz ≠ 0, setting ∂w/∂z = 0 gives z* = −(w_az/w_zz) a.

Odd coefficient on a symmetric feature. Let Wo = bO with a fixed odd shape O. By (8), w has no linear term in b and c has no quadratic term. The linear term of c follows from the edge condition I(x_R(b), b) = τ. Its derivative with respect to b is

(∂I/∂x)(dx_R/db) + ∂I/∂b = 0.

Hence

dx_R/db = −(∂I/∂b)/(∂I/∂x), taken at x_R and b = 0.    (9)

At b = 0, equation (6) makes I even in x, so ∂I/∂x is odd. Differentiating (6) with respect to b at b = 0 shows that ∂I/∂b is odd as well. The ratio in (9) is therefore the same at x_L = −x_R. Both edges move together, and dc/db equals (9).

7. Numerical illustration: a binary-mask line at the ArF wavelength

Model system. The wavelength is 193 nm and the numerical aperture is 0.85. The mask is a periodic array of opaque lines with t = 0 on clear ground with t = 1. The pitch is p = 300 nm and the mask linewidth is d = 120 nm, both on the image scale. In this section x is a length. The print threshold is an assumed τ = 0.35 of the clear-field intensity.

The annular source is modelled by two rings of radii σ₁ = 0.65 and σ₂ = 0.8, in units of the pupil radius. Each ring carries twelve equally weighted points at the angles (2q + 1)π/12 with q = 0, …, 11. Inversion maps each ring onto itself, so S(−s) = S(s). The pupil has A = 1 for |f| < 1.

Mask orders. Put the centre of a line at x = 0. Integrating t(x) exp(−2πi m x/p)/p over one period gives

t_0 = 1 − d/p, t_m = −sin(πmd/p)/(πm) for m ≠ 0.

These coefficients are real and even in m, as a real symmetric mask requires. Neighbouring orders are separated in the pupil by κ = λ/(NA p) = 0.757. Orders with |m| ≥ 3 miss the pupil for every source point, because 3κ − σ₂ = 1.47 exceeds 1. Equation (1) becomes

U_s(x) = Σ t_m P(s_x + mκ, s_y) exp(2πi m x/p), with m from −2 to 2.

The image is the mean of |U_s|² over the source points. For t = 1 every source point contributes |P(s)|² = 1, so the clear-field intensity is 1.

Aberrations. The Fringe polynomials are used without further normalisation, and the coefficients are path lengths:

- Z9: 6ρ⁴ − 6ρ² + 1
- Z4: 2ρ² − 1
- Z7: (3ρ² − 2) ρ cos θ

The mean square of the Z9 polynomial over the pupil disc is 1/5. A coefficient of 3 nm thus means an rms wavefront error of 1.34 nm.

The edges are the roots of I(x) = τ on both sides of the line centre.

No defocus and no coma:
(a) Z9 = 0: x_L = -56.349 nm, x_R = 56.349 nm, w = 112.699 nm
(b) Z9 = +3 nm: x_L = -56.305 nm, x_R = 56.305 nm, w = 112.610 nm
(c) Z9 = −3 nm: x_L = -56.305 nm, x_R = 56.305 nm, w = 112.610 nm

Lines (b) and (c) agree, as (7) requires. Relative to (a), both signs of Z9 change the width by the same −0.0883 nm. Doubling the coefficient multiplies this change by 4.02, in line with the leading a² term.

With a defocus term and no coma:
(d) Z9 = +3 nm, Z4 = +20 nm: w = 110.355 nm
(e) Z9 = −3 nm, Z4 = +20 nm: w = 109.090 nm
(f) Z9 = −3 nm, Z4 = −20 nm: w = 110.355 nm

Reversing Z9 alone now changes the width by 1.26 nm, the difference between (d) and (e). Reversing the whole even part restores it: (f) agrees with (d).

With coma and no defocus:
(g) Z9 = +3 nm, Z7 = +3 nm: w = 112.592 nm, c = 0.972 nm
(h) Z9 = +3 nm, Z7 = −3 nm: w = 112.592 nm, c = -0.972 nm
(i) Z9 = −3 nm, Z7 = +3 nm: w = 112.592 nm, c = 0.972 nm

From (g) to (h) the odd part changes sign: the width stays and the placement reverses, as (8) states. From (g) to (i) the even part changes sign: width and placement both stay, as (7) states. The linear formula (9) is evaluated at the right edge of (b), with both derivatives taken as difference quotients and ∂I/∂b formed from the images of (g) and (h). Multiplied by the coma coefficient, it gives a placement of 0.97 nm for (g).

For this model line, a Z9 of either sign therefore gives one and the same width at zero defocus, and the sign becomes visible in the width once a defocus term is added.